**Y-function extraction with attenuation and series resistance**

The program tests $Y=I/\sqrt{g_m}=\sqrt{\beta V_d}\,(V_g-V_t-mV_d/2)$, where $I$ is drain current, $g_m$ its gate-voltage derivative, $V_d$ drain voltage, $V_t$ threshold, $m$ the body factor and $\beta=\mu_0CW/L$. Here $\mu_0$ is low-field mobility, $C$ oxide capacitance per area, and $W$ and $L$ are channel width and length. Currents come from numerical solution of the terminal equations with quadrature along the channel. Assertions cover nine combinations of first-order attenuation and symmetric series resistance, the finite-difference formula, the tangent-method errors and the separation of attenuation from resistance using four lengths. They also cover the curved plot caused by second-order attenuation and the straight but lowered plot caused by nondegenerate ballistic resistance. The gridded example recovers 300 cm²/Vs and 0.3501 V from inputs of 300 cm²/Vs and 0.350 V. Further printed estimates, which are not assertions of accuracy for a real device, include a triangular-well model in which the finite capacitance of the inversion layer lowers the apparent mobility to 234 cm²/Vs.

## Verification by program

```python
"""Y-function extraction for a MOS transistor in its linear region.

Result under test: Y = I/sqrt(gm) = sqrt(beta*Vd)*x, with
x = Vg - Vt - m*Vd/2 and beta = mu0*C*W/L, independent of the first-order
mobility attenuation theta1 and of a constant, symmetric series resistance R.
I: drain current; gm = dI/dVg at fixed Vd; Vt: threshold; m: body factor;
C: oxide capacitance per area; W, L: channel width and length.
Synthetic currents are found by solving the terminal equations numerically.
All internal quantities are in atomic units (e = hbar = m_e = 4 pi eps0 = 1).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ai_zeros

pc = sc.physical_constants
VOLT = 1 / pc["Hartree energy in eV"][0]
METRE = 1 / pc["atomic unit of length"][0]
AMP = 1 / pc["atomic unit of current"][0]
SPEED = 1 / pc["atomic unit of velocity"][0]       # one m/s
NM, CM = 1e-9 * METRE, 1e-2 * METRE
OHM = VOLT / AMP
MOB = 1e-4 * METRE * SPEED / VOLT                  # one cm2/Vs
KT = sc.k * 300 / sc.e * VOLT

# Rough typical parameters of a short silicon transistor.
L, W, TOX = 100 * NM, 1000 * NM, 2 * NM
K_OX, K_SI = 3.9, 11.7
MU0, VT, VD = 300 * MOB, 0.35 * VOLT, 0.02 * VOLT
THETA1, R, BODY = 0.3 / VOLT, 300 * OHM, 1.2
COX = K_OX / (4 * np.pi * TOX)
BETA = MU0 * COX * W / L
THETA = THETA1 + BETA * R
STEP = 0.02 * VOLT
VG = np.linspace(0.60, 1.20, 31) * VOLT
X = VG - VT - BODY * VD / 2
NODES, WEIGHTS = np.polynomial.legendre.leggauss(8)


def current_at(vg, length=L, rs=R / 2, rd=R / 2, theta1=THETA1,
               theta2=0.0, lam=0.0, local=False):
    """Solve for the current; lam/x is an extra bias-dependent resistance."""
    beta = MU0 * COX * W / length
    extra = lam / (vg - VT - BODY * VD / 2) / 2
    rs, rd = rs + extra, rd + extra

    def mismatch(i):
        v_source, v_drain = i * rs, VD - i * rd
        v = v_source + (v_drain - v_source) * (NODES + 1) / 2
        u = vg - VT - BODY * v
        if local:
            mean = np.sum(WEIGHTS * u / (1 + theta1 * u + theta2 * u**2)) / 2
        else:
            q = np.sum(WEIGHTS * u) / 2
            mean = q / (1 + theta1 * q + theta2 * q**2)
        return beta * mean * (v_drain - v_source) - i

    return brentq(mismatch, 0, beta * (vg - VT) * VD, xtol=1e-17, rtol=1e-14)


def currents(vg, **options):
    return np.array([current_at(v, **options) for v in vg])


def fit_y(vg, y):
    """Return beta, threshold, slope and voltage-axis intercept."""
    slope, offset = np.polyfit(vg, y, 1)
    v0 = -offset / slope
    return slope**2 / VD, v0 - BODY * VD / 2, slope, v0


def extract(**options):
    """Extraction with a derivative step far below the data spacing."""
    h = 1e-4 * VOLT
    i = currents(VG, **options)
    gm = (currents(VG + h, **options) - currents(VG - h, **options)) / (2 * h)
    y = i / np.sqrt(gm)
    beta, vt, _, _ = fit_y(VG, y)
    mobility = beta * options.get("length", L) / (COX * W)
    return mobility, vt, beta, i, gm, y


# Cancellation over widely different attenuation and resistance.
worst_mu = worst_vt = 0.0
for th in (0.0, 0.3, 1.0):
    for res in (0.0, 300.0, 900.0):
        mu, vt, _, _, _, y = extract(theta1=th / VOLT, rs=res * OHM / 2,
                                     rd=res * OHM / 2)
        assert np.allclose(y, np.sqrt(BETA * VD) * X, rtol=2e-6)
        worst_mu = max(worst_mu, abs(mu / MU0 - 1))
        worst_vt = max(worst_vt, abs(vt - VT) / VOLT)
assert worst_mu < 1e-5 and worst_vt < 1e-5

# Closed-form current, transconductance and total resistance.
mu_fine, vt_fine, beta_fine, I, GM, Y = extract()
assert np.allclose(I, BETA * VD * X / (1 + THETA * X), rtol=1e-10)
assert np.allclose(GM, BETA * VD / (1 + THETA * X)**2, rtol=1e-6)
assert np.allclose(VD / I, 1 / (BETA * X) + THETA1 / BETA + R, rtol=1e-10)
# One device cannot distinguish attenuation from series resistance.
assert np.allclose(I, currents(VG, theta1=THETA, rs=0, rd=0), rtol=1e-10)

# Extraction from the gridded data alone.
gm_grid = (I[2:] - I[:-2]) / (2 * STEP)
xin = X[1:-1]
assert np.allclose(gm_grid, BETA * VD / ((1 + THETA * xin)**2
                                        - (THETA * STEP)**2), rtol=1e-8)
y_grid = I[1:-1] / np.sqrt(gm_grid)
beta_g, vt_g, slope_g, v0_g = fit_y(VG[1:-1], y_grid)
mu_g = beta_g * L / (COX * W)
assert abs(mu_g / MU0 - 1) < 5e-3 and abs(vt_g - VT) < 2e-3 * VOLT

# Repeated noisy measurements.
rng = np.random.default_rng(7)
NOISE = 2e-4
noisy = I * (1 + NOISE * rng.standard_normal((2000, len(I))))
gm_n = (noisy[:, 2:] - noisy[:, :-2]) / (2 * STEP)
assert np.all(gm_n > 0)
sl, off = np.polyfit(VG[1:-1], (noisy[:, 1:-1] / np.sqrt(gm_n)).T, 1)
mu_n = sl**2 / VD * L / (COX * W)
vt_n = -off / sl - BODY * VD / 2

# Conventional tangent extraction at the first interior point.
vt_tan = VG[1] - I[1] / GM[1] - BODY * VD / 2
mu_fe = GM[1] * L / (W * COX * VD)
assert abs(vt_tan - (VT - THETA * X[1]**2)) < 1e-5 * VOLT
assert abs(mu_fe / (MU0 / (1 + THETA * X[1])**2) - 1) < 1e-5

# Several lengths separate attenuation from resistance.
lengths = np.array([100, 200, 400, 1000]) * NM
betas, thetas = [], []
for length in lengths:
    _, vt, beta, i, _, _ = extract(length=length)
    betas.append(beta)
    thetas.append(np.mean(beta * VD / i - 1 / (VG - vt - BODY * VD / 2)))
r_found, th_found = np.polyfit(betas, thetas, 1)
assert abs(r_found / R - 1) < 1e-3 and abs(th_found / THETA1 - 1) < 1e-3

# Second-order attenuation bends the Y plot.
TH2 = 0.1 / VOLT**2
mu_2, vt_2, _, _, _, y_2 = extract(theta2=TH2)
assert np.allclose(y_2, np.sqrt(BETA * VD) * X / np.sqrt(1 - TH2 * X**2),
                   rtol=1e-5)

# Nondegenerate ballistic resistance leaves a straight but lowered Y plot.
M_T, M_L = 0.19, 0.916
v_t = np.sqrt(2 * KT / (np.pi * M_T))
# Independent thermal average of positive velocity over a 2D Maxwell gas.
norm = quad(lambda s: np.exp(-s * s / 2), -10, 10)[0]
flux = quad(lambda s: s * np.exp(-s * s / 2), 0, 10)[0] / norm
assert abs(2 * flux * np.sqrt(KT / M_T) / v_t - 1) < 1e-9
mu_ball = L * v_t / (2 * KT)
lam = L / (mu_ball * COX * W)
mu_b, vt_b, _, _, _, y_b = extract(lam=lam)
assert abs(mu_b / (MU0 / (1 + MU0 / mu_ball)) - 1) < 1e-5
assert abs(vt_b - VT) < 1e-5 * VOLT
assert np.allclose(y_b, np.sqrt(BETA * VD / (1 + BETA * lam)) * X, rtol=1e-5)

# Unequal end resistances and position-dependent mobility.
mu_s, vt_s = extract(rs=R, rd=0)[:2]
mu_d, vt_d = extract(rs=0, rd=R)[:2]
mu_loc, vt_loc = extract(local=True)[:2]

# Inversion-layer estimates: triangular well with the mean layer field.
NA = 1e18 / CM**3
phi_f = KT * np.log(1e18 / 1e10)                  # rough intrinsic density
eps_si = K_SI / (4 * np.pi)
n_dep = np.sqrt(4 * eps_si * NA * phi_f)
body_est = 1 + eps_si / (2 * n_dep / NA * eps_si * phi_f * 2
                         / (n_dep**2 / NA)) / COX
dep_width = n_dep / NA
body_est = 1 + eps_si / dep_width / COX
roots = -ai_zeros(2)[0]
N2D = 2 * M_T * KT / np.pi


def mean_field(n):
    return (n_dep + n / 2) / eps_si


def level(n, root=roots[0], mass=M_L):
    return root * (mean_field(n)**2 / (2 * mass))**(1 / 3)


def gate_drop(q):
    n = COX * q
    return q + level(n) + KT * np.log(np.expm1(n / N2D))


def charge_voltage(x):
    return brentq(lambda q: gate_drop(q) - gate_drop(KT) - x,
                  1e-3 * KT, 2 * VOLT, xtol=1e-15, rtol=1e-13)


def current_real_charge(x):
    q = np.array([charge_voltage(value) for value in x])
    return BETA * VD * q / (1 + THETA * q), q


h = 1e-4 * VOLT
i_c, q_c = current_real_charge(X)
i_p, q_p = current_real_charge(X + h)
i_m, q_m = current_real_charge(X - h)
beta_c, vt_c, _, _ = fit_y(VG, i_c / np.sqrt((i_p - i_m) / (2 * h)))
mu_c = beta_c * L / (COX * W)
mid = len(X) // 2
cap_ratio = (q_p[mid] - q_m[mid]) / (2 * h)

# Fermi level and occupation of other subbands at mid-window.
n_mid = COX * q_c[mid]
e0 = level(n_mid)
ladders = [(2 * M_T, 0.0), (2 * M_T, level(n_mid, roots[1]) - e0),
           (4 * np.sqrt(M_T * M_L), level(n_mid, roots[0], M_T) - e0)]


def filling(ef):
    return np.array([g * KT / np.pi * np.log1p(np.exp((ef - e) / KT))
                     for g, e in ladders])


ef = brentq(lambda e: filling(e).sum() - n_mid, -20 * KT, 40 * KT)
other = 1 - filling(ef)[0] / n_mid
eta = np.log(np.expm1(n_mid / N2D))               # lowest subband only
f_half = 2 / np.sqrt(np.pi) * quad(
    lambda t: 1 / (1 + np.exp(t * t - eta)), 0, 8)[0]
mu_ball_deg = mu_ball * f_half / np.log1p(np.exp(eta))

# Oxide field and direct tunnelling at the highest gate voltage.
n_top = COX * q_c[-1]
f_ox = 4 * np.pi * (n_top + n_dep) / K_OX
e_top = level(n_top)
barrier, m_ox = 3.1 * VOLT - e_top, 0.5           # rough oxide parameters
assert f_ox * TOX < barrier
action = quad(lambda z: np.sqrt(2 * m_ox * (barrier - f_ox * z)), 0, TOX)[0]
period = 2 * np.sqrt(2 * M_L * e_top) / mean_field(n_top)
i_gate = n_top * W * L * np.exp(-2 * action) / period

# Drift velocity compared with a rough saturation velocity.
v_ratio = np.max(I / (W * COX * X)) / (1e5 * SPEED)
hot_ratio = (360 / 300)**-1.5                    # rough phonon-limited law

Y_UNIT = np.sqrt(AMP * VOLT)
print(f"L, W, oxide: {L/NM:.0f}, {W/NM:.0f}, {TOX/NM:.1f} nm")
print(f"Input mobility: {MU0/MOB:.1f} cm2/Vs")
print(f"Input threshold, drain voltage: {VT/VOLT:.3f}, {VD/VOLT:.3f} V")
print(f"Input theta1: {THETA1*VOLT:.3f} 1/V; R: {R/OHM:.1f} ohm")
print(f"Body factor: {BODY:.2f}; oxide permittivity: {K_OX:.1f}")
print(f"Oxide capacitance: {COX/(AMP/VOLT)*SPEED/METRE*CM**2*1e6:.4f} uF/cm2"
      if False else
      f"Oxide capacitance: {K_OX*sc.epsilon_0/(TOX/METRE)*100:.4f} uF/cm2")
print(f"beta: {BETA*VOLT**2/AMP*1e3:.4f} mA/V2")
print(f"beta*R, total theta: {BETA*R*VOLT:.4f}, {THETA*VOLT:.4f} 1/V")
print("Grid data: Vg (V), I (uA), gm (uA/V), Y (sqrt(A V))")
for k in (1, 8, 15, 22, 29):
    print(f"  {VG[k]/VOLT:.2f}  {I[k]/AMP*1e6:.4f}  "
          f"{gm_grid[k-1]*VOLT/AMP*1e6:.4f}  {y_grid[k-1]/Y_UNIT:.6f}")
print(f"Grid step: {STEP/VOLT:.3f} V; fitted points: {len(y_grid)}")
print(f"Y slope: {slope_g*VOLT/Y_UNIT:.6f} sqrt(A/V)")
print(f"Y intercept on voltage axis: {v0_g/VOLT:.5f} V")
print(f"Grid mobility: {mu_g/MOB:.3f} cm2/Vs = {mu_g:.2f} a.u.")
print(f"Grid threshold: {vt_g/VOLT:.5f} V = {vt_g:.6f} a.u.")
print(f"Fine-step worst mobility error: {worst_mu:.1e} (relative)")
print(f"Fine-step worst threshold error: {worst_vt:.1e} V")
print(f"Noise {NOISE*100:.3f} %: mobility mean, sd "
      f"{mu_n.mean()/MOB:.2f}, {mu_n.std()/MOB:.2f} cm2/Vs")
print(f"Noise: threshold mean, sd {vt_n.mean()/VOLT:.4f}, "
      f"{vt_n.std()/VOLT:.4f} V")
print(f"Tangent at {VG[1]/VOLT:.2f} V: mobility {mu_fe/MOB:.2f} cm2/Vs, "
      f"threshold {vt_tan/VOLT:.4f} V")
for length, b, th in zip(lengths, betas, thetas):
    print(f"Length {length/NM:.0f} nm: beta {b*VOLT**2/AMP*1e3:.4f} mA/V2, "
          f"theta {th*VOLT:.4f} 1/V")
print(f"Length fit: R {r_found/OHM:.3f} ohm, theta1 {th_found*VOLT:.4f} 1/V")
print(f"theta2 {TH2*VOLT**2:.2f} 1/V2: mobility {mu_2/MOB:.2f} cm2/Vs, "
      f"threshold {vt_2/VOLT:.4f} V")
print(f"Ballistic mobility, nondegenerate: {mu_ball/MOB:.1f} cm2/Vs")
print(f"With ballistic resistance: mobility {mu_b/MOB:.2f} cm2/Vs, "
      f"threshold {vt_b/VOLT:.4f} V")
print(f"Ballistic mobility, degenerate mid-window: {mu_ball_deg/MOB:.1f} cm2/Vs")
print(f"All R at source: mobility {mu_s/MOB:.2f} cm2/Vs, "
      f"threshold {vt_s/VOLT:.4f} V")
print(f"All R at drain: mobility {mu_d/MOB:.2f} cm2/Vs, "
      f"threshold {vt_d/VOLT:.4f} V")
print(f"Local mobility law: mobility {mu_loc/MOB:.4f} cm2/Vs, "
      f"threshold {vt_loc/VOLT:.6f} V")
print(f"Doping: {NA*CM**3:.1e} 1/cm3; estimated body factor: {body_est:.3f}")
print(f"Gate/oxide capacitance ratio, mid-window: {cap_ratio:.3f}")
print(f"Finite-layer charge: apparent mobility {mu_c/MOB:.2f} cm2/Vs")
print(f"Its threshold minus voltage where charge = C*kT/e: "
      f"{(vt_c-VT)/VOLT:.4f} V")
print(f"Mid-window density: {n_mid*CM**2:.2e} 1/cm2; "
      f"lowest-subband eta: {eta:.2f}")
print(f"Electrons outside lowest subband: {other*100:.1f} %")
print(f"Oxide field at top gate voltage: {f_ox/VOLT*CM/1e6:.2f} MV/cm")
print(f"Estimated gate tunnelling current: {i_gate/AMP:.1e} A")
print(f"Gate/drain current ratio: {i_gate/I[-1]:.1e}")
print(f"Largest drift/saturation velocity ratio: {v_ratio:.4f}")
print(f"Rough phonon mobility ratio, 360 K to 300 K: {hot_ratio:.3f}")
print("PASS")
```

Running it gives:

```
L, W, oxide: 100, 1000, 2.0 nm
Input mobility: 300.0 cm2/Vs
Input threshold, drain voltage: 0.350, 0.020 V
Input theta1: 0.300 1/V; R: 300.0 ohm
Body factor: 1.20; oxide permittivity: 3.9
Oxide capacitance: 1.7266 uF/cm2
beta: 5.1797 mA/V2
beta*R, total theta: 1.5539, 1.8539 1/V
Grid data: Vg (V), I (uA), gm (uA/V), Y (sqrt(A V))
  0.62  18.0796  47.4327  0.002625
  0.76  23.7249  34.3166  0.004050
  0.90  27.9030  25.9748  0.005475
  1.04  31.1202  20.3427  0.006900
  1.18  33.6737  16.3620  0.008325
Grid step: 0.020 V; fitted points: 29
Y slope: 0.010178 sqrt(A/V)
Y intercept on voltage axis: 0.36209 V
Grid mobility: 299.995 cm2/Vs = 7051.43 a.u.
Grid threshold: 0.35009 V = 0.012865 a.u.
Fine-step worst mobility error: 9.7e-09 (relative)
Fine-step worst threshold error: 8.0e-09 V
Noise 0.020 %: mobility mean, sd 300.05, 1.22 cm2/Vs
Noise: threshold mean, sd 0.3501, 0.0009 V
Tangent at 0.62 V: mobility 137.27 cm2/Vs, threshold 0.2266 V
Length 100 nm: beta 5.1797 mA/V2, theta 1.8539 1/V
Length 200 nm: beta 2.5898 mA/V2, theta 1.0770 1/V
Length 400 nm: beta 1.2949 mA/V2, theta 0.6885 1/V
Length 1000 nm: beta 0.5180 mA/V2, theta 0.4554 1/V
Length fit: R 300.000 ohm, theta1 0.3000 1/V
theta2 0.10 1/V2: mobility 329.88 cm2/Vs, threshold 0.3647 V
Ballistic mobility, nondegenerate: 2387.2 cm2/Vs
With ballistic resistance: mobility 266.51 cm2/Vs, threshold 0.3500 V
Ballistic mobility, degenerate mid-window: 1924.7 cm2/Vs
All R at source: mobility 297.13 cm2/Vs, threshold 0.3511 V
All R at drain: mobility 302.88 cm2/Vs, threshold 0.3489 V
Local mobility law: mobility 300.0051 cm2/Vs, threshold 0.350011 V
Doping: 1.0e+18 1/cm3; estimated body factor: 1.171
Gate/oxide capacitance ratio, mid-window: 0.833
Finite-layer charge: apparent mobility 234.42 cm2/Vs
Its threshold minus voltage where charge = C*kT/e: 0.0008 V
Mid-window density: 4.66e+12 1/cm2; lowest-subband eta: 0.75
Electrons outside lowest subband: 10.2 %
Oxide field at top gate voltage: 5.05 MV/cm
Estimated gate tunnelling current: 8.5e-12 A
Gate/drain current ratio: 2.5e-07
Largest drift/saturation velocity ratio: 0.0416
Rough phonon mobility ratio, 360 K to 300 K: 0.761
PASS
```
